**Contact spin shift from a spin-only field in a model metal**

The program computes K = C Σ ρ_i dm_i/db, where b is the spin field as an energy, m_i are the s and e_g moments, ρ_i are their spin densities at the nucleus per unit moment, and C is the contact prefactor. It asserts that the slope from two self-consistent finite-field solutions agrees with exchange-enhanced linear response. It also asserts the cubic field law for uniform exchange, the Gaussian smearing law at fixed electron number, and the Bessel-function formula for the mesh sum of a pure s band. At width 0.05 eV the shift is 0.464%, against 0.390% without exchange enhancement. On meshes that contain k = 0 and have an even number N of points per axis, a relative mesh error below 0.001 needs N = 16, 28 and 58 at widths of 0.4, 0.2 and 0.1 eV. On such a mesh with N = 20 at width 0.1 eV, the response is linear to about 0.01% but the shift is 22% too small.

## Program and output

```python
"""Contact spin shift K of a model metal from a field acting on spins only.

Result under test: K = C * sum_i rho_i dm_i/db at b = 0, where
  b     = (g/2) mu_B B, the spin field as an energy (eV)
  C     = (2/3) mu_0 [(g/2) mu_B]^2 (eV angstrom^3)
  m_i   = moment in orbital group i (s or e_g), positive along B
  rho_i = spin density at the nucleus per unit m_i (1/angstrom^3)
and dm/db = (1 - chi J/2)^-1 chi (1,1) with chi the bare response and J the
exchange matrix. The finite-field self-consistent calculation is compared with
this formula; laws for linearity, smearing and mesh error are tested too.
Model: simple cubic lattice, one s and two e_g orbitals, Gaussian smearing.
Wave numbers are dimensionless (lattice constant times k).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import trapezoid
from scipy.optimize import brentq
from scipy.special import ndtr, jv

SS, SD, DD, LEVEL_D = -1.0, 0.3, -0.2, -1.5      # eV
ELECTRONS = 5.0
EXCHANGE = np.array([[1.0, 0.5], [0.5, 1.0]])    # eV
STIFFNESS = 2.0                                  # eV
RHO = np.array([30.0, -2.0])                     # 1/angstrom^3

half_g = abs(const.value("electron g factor")) / 2
mu_b = const.value("Bohr magneton")
mu_0 = const.value("vacuum mag. permeability")
C = 2 / 3 * mu_0 * (half_g * mu_b) ** 2 / const.e * 1e30
hartree = const.value("Hartree energy in eV")
bohr = const.value("Bohr radius") * 1e10
C_atomic = 2 * np.pi / 3 * const.alpha**2 * half_g**2 * hartree * bohr**3
assert abs(C / C_atomic - 1) < 1e-7


def hamiltonian(cx, cy, cz, sd=SD):
    h = np.zeros((len(cx), 3, 3))
    h[:, 0, 0] = 2 * SS * (cx + cy + cz)
    h[:, 1, 1] = LEVEL_D + DD * (0.5 * cx + 0.5 * cy + 2 * cz)
    h[:, 2, 2] = LEVEL_D + 1.5 * DD * (cx + cy)
    h[:, 0, 1] = h[:, 1, 0] = sd * (2 * cz - cx - cy)
    h[:, 0, 2] = h[:, 2, 0] = np.sqrt(3) * sd * (cx - cy)
    h[:, 1, 2] = h[:, 2, 1] = np.sqrt(3) / 2 * DD * (cy - cx)
    return h


class Mesh:
    """Hamiltonians, weights, band energies and s weights on a k mesh."""

    def __init__(self, n, sd=SD, reduced=True):
        if reduced:
            idx = np.arange(n // 2 + 1)
            i, j, k = np.nonzero((idx[:, None, None] <= idx[None, :, None])
                                 & (idx[None, :, None] <= idx[None, None, :]))
            mult = np.full(n // 2 + 1, 2.0)
            mult[0] = mult[-1] = 1.0
            equal = (i == j).astype(int) + (j == k)
            perms = np.array([6.0, 3.0, 1.0])[equal]
            self.w = mult[i] * mult[j] * mult[k] * perms / n**3
        else:
            i, j, k = np.indices((n, n, n)).reshape(3, -1)
            self.w = np.full(n**3, 1.0 / n**3)
        assert abs(self.w.sum() - 1) < 1e-11
        c = np.cos(2 * np.pi * np.arange(n) / n)
        self.h = hamiltonian(c[i], c[j], c[k], sd)
        self.e, vec = np.linalg.eigh(self.h)
        self.s = vec[:, 0, :] ** 2


def delta(e, mu, width):
    u = (e - mu) / width
    return np.exp(-u * u / 2) / (width * np.sqrt(2 * np.pi))


def chemical_potential(energies, w, width):
    """energies: one array for each spin direction."""
    def excess(mu):
        return sum(w @ ndtr((mu - e) / width).sum(1)
                   for e in energies) - ELECTRONS
    return brentq(excess, -15, 15, xtol=1e-14, rtol=1e-14)


def bare_response(mesh, mu, width):
    e, s, w = mesh.e, mesh.s, mesh.w
    d = delta(e, mu, width)
    f = ndtr((mu - e) / width)
    ss = 2 * (w @ (s * s * d).sum(1))
    sd = 2 * (w @ (s * (1 - s) * d).sum(1))
    dd = 2 * (w @ ((1 - s) ** 2 * d).sum(1))
    x = 0.0
    for p, q in ((0, 1), (0, 2), (1, 2)):
        gap = e[:, q] - e[:, p]
        near = gap < 1e-5
        ratio = np.where(near, delta((e[:, p] + e[:, q]) / 2, mu, width),
                         (f[:, p] - f[:, q]) / np.where(near, 1.0, gap))
        x += 4 * np.sum(w * s[:, p] * s[:, q] * ratio)
    return np.array([[ss, sd], [sd, dd]]), x * np.array([[1, -1], [-1, 1]])


def enhanced(chi, exchange=EXCHANGE):
    return np.linalg.solve(np.eye(2) - chi @ exchange / 2, chi @ np.ones(2))


def linear_shift(mesh, width):
    mu = chemical_potential([mesh.e, mesh.e], mesh.w, width)
    intra, inter = bare_response(mesh, mu, width)
    return C * (RHO @ enhanced(intra + inter)), mu, intra, inter


def free_energy(mesh, mu, width):
    f = ndtr((mu - mesh.e) / width)
    return 2 * (mesh.w @ (mesh.e * f
                          - width**2 * delta(mesh.e, mu, width)).sum(1))


def self_consistent(mesh, width, b, exchange=EXCHANGE, stiffness=STIFFNESS):
    """Return m_s, m_d and the change of s charge in spin field b."""
    mu0 = chemical_potential([mesh.e, mesh.e], mesh.w, width)
    s_charge0 = 2 * (mesh.w @ (mesh.s * ndtr((mu0 - mesh.e) / width)).sum(1))

    def residual(x):
        spin_field = b + exchange @ x[:2] / 2
        energies, s_weights = [], []
        for sign in (1, -1):
            h = mesh.h.copy()
            h[:, 0, 0] += -sign * spin_field[0] + stiffness * x[2]
            h[:, 1, 1] -= sign * spin_field[1]
            h[:, 2, 2] -= sign * spin_field[1]
            e, vec = np.linalg.eigh(h)
            energies.append(e)
            s_weights.append(vec[:, 0, :] ** 2)
        mu = chemical_potential(energies, mesh.w, width)
        ns, nd = [], []
        for e, s in zip(energies, s_weights):
            f = ndtr((mu - e) / width)
            ns.append(mesh.w @ (s * f).sum(1))
            nd.append(mesh.w @ ((1 - s) * f).sum(1))
        return np.array([ns[0] - ns[1], nd[0] - nd[1],
                         sum(ns) - s_charge0]) - x

    x = np.zeros(3)
    r = residual(x)
    step = 1e-4
    jac = np.array([(residual(x + step * unit) - r) / step
                    for unit in np.eye(3)]).T
    for _ in range(40):
        x = x - np.linalg.solve(jac, r)
        r = residual(x)
        if np.max(np.abs(r)) < 1e-13:
            break
    assert np.max(np.abs(r)) < 1e-12
    return x


print("s hopping, s-d, d-d (eV):", SS, SD, DD)
print("d level (eV), electrons per cell:", LEVEL_D, ELECTRONS)
print("exchange ss, sd, dd (eV):", EXCHANGE[0, 0], EXCHANGE[0, 1],
      EXCHANGE[1, 1])
print("charge stiffness (eV):", STIFFNESS)
print("contact densities s, core (1/A^3):", *RHO)
print(f"prefactor C (eV A^3): {C:.5e}")
print(f"field for b = 0.01 eV (T): {0.01 * const.e / (half_g * mu_b):.1f}")
print(f"b in a 10 T field (eV): {10 * half_g * mu_b / const.e:.3e}")

# Symmetry-reduced mesh against the complete mesh
k_full = linear_shift(Mesh(8, reduced=False), 0.4)[0]
k_reduced = linear_shift(Mesh(8), 0.4)[0]
assert abs(k_full / k_reduced - 1) < 1e-9

# Finite-field self-consistency against linear response
mesh40 = Mesh(40)
width = 0.2
k_lin, mu, intra, inter = linear_shift(mesh40, width)
fields = [0.005, 0.01, 0.05, 0.1, 0.2]
solutions = [self_consistent(mesh40, width, b) for b in fields]
k_field = [C * (RHO @ x[:2]) / b for x, b in zip(solutions, fields)]
k_extrap = (4 * k_field[0] - k_field[1]) / 3
assert abs(k_extrap / k_lin - 1) < 2e-5
charge_ratio = solutions[1][2] / solutions[0][2]
assert abs(charge_ratio - 4) < 0.2
k_intra = C * (RHO @ enhanced(intra))
assert abs(k_intra / k_lin - 1) > 2e-4
print("-- N = 40, width 0.2 eV --")
print(f"K linear response (%): {100 * k_lin:.6f}")
print(f"K from two fields (%): {100 * k_extrap:.6f}")
for b, k in zip(fields, k_field):
    print(f"b = {b:.3f} eV: K (%) {100 * k:.6f}, "
          f"deviation (%) {100 * (k / k_lin - 1):.4f}")
print(f"s-charge change, b doubled, ratio: {charge_ratio:.4f}")
print(f"K without interband terms (%): {100 * k_intra:.6f}")

# Cubic term with uniform exchange and no charge feedback
u = (mesh40.e - mu) / width
d = delta(mesh40.e, mu, width)
D = mesh40.w @ d.sum(1)
D1 = mesh40.w @ (d * u / width).sum(1)
D2 = mesh40.w @ (d * (u * u - 1) / width**2).sum(1)
uniform = 2.0
S = 1 / (1 - uniform * D)
assert S > 0
cubic_formula = S**3 * (D2 / (6 * D) - D1**2 / (2 * D**2))
ratios = [self_consistent(mesh40, width, b, uniform * np.ones((2, 2)),
                          0.0)[:2].sum() / b for b in (0.005, 0.01)]
slope = (4 * ratios[0] - ratios[1]) / 3
cubic_scf = (ratios[1] - ratios[0]) / (3 * 0.005**2 * slope)
cubic_scale = S**3 * (abs(D2) / (6 * D) + D1**2 / (2 * D**2))
assert abs(slope / (2 * S * D) - 1) < 2e-5
assert abs(cubic_scf - cubic_formula) < 0.02 * cubic_scale
print(f"D per spin (1/eV): {D:.5f}; uniform I (eV): {uniform}; S: {S:.4f}")
print(f"cubic coefficient, SCF / formula (1/eV^2): "
      f"{cubic_scf:.4f} / {cubic_formula:.4f}")

# Smearing derivative of the s density of states at fixed electron number
def s_density(variance):
    wd = np.sqrt(variance)
    m = chemical_potential([mesh40.e, mesh40.e], mesh40.w, wd)
    return mesh40.w @ (mesh40.s * delta(mesh40.e, m, wd)).sum(1)


Ds1 = mesh40.w @ (mesh40.s * d * u / width).sum(1)
Ds2 = mesh40.w @ (mesh40.s * d * (u * u - 1) / width**2).sum(1)
dv = 2e-5
smear_num = (s_density(width**2 + dv) - s_density(width**2 - dv)) / (2 * dv)
smear_formula = Ds2 / 2 - Ds1 * D1 / (2 * D)
smear_scale = abs(Ds2) / 2 + abs(Ds1 * D1) / (2 * D)
assert abs(smear_num - smear_formula) < 1e-3 * smear_scale
print(f"dD_s/d(width^2), numeric / formula (1/eV^3): "
      f"{smear_num:.5f} / {smear_formula:.5f}")

# Pure s band: mesh sum against the Bessel-function time integral
n_ring, mu_ring = 20, 0.5
pure = Mesh(n_ring, sd=0.0)
mesh_value = pure.w @ (pure.s * delta(pure.e, mu_ring, width)).sum(1)
t = np.linspace(0, 50, 20001)
j0 = jv(0, 2 * t)
ring = j0 + sum(2 * np.cos(np.pi * q * n_ring / 2) * jv(q * n_ring, 2 * t)
                for q in range(1, 7))
damping = np.cos(mu_ring * t) * np.exp(-(width * t) ** 2 / 2) / np.pi
ring_value = trapezoid(damping * ring**3, t)
continuum = trapezoid(damping * j0**3, t)
assert abs(mesh_value - ring_value) < 1e-9
echo = np.abs(ring**3 - j0**3)
early = echo[t < 0.7 * n_ring / 2].max() / echo.max()
assert early < 0.05
print("-- pure s band, N = 20, width 0.2 eV, mu = 0.5 eV --")
print(f"D mesh / Bessel / continuum (1/eV): {mesh_value:.6f} / "
      f"{ring_value:.6f} / {continuum:.6f}")
print(f"largest echo before 0.7 N/v, relative: {early:.2e}")

# Mesh demand at three widths
reference = Mesh(220)
widths = (0.4, 0.2, 0.1)
ref = {wd: linear_shift(reference, wd) for wd in (0.4, 0.2, 0.1, 0.05)}
energy_ref = free_energy(reference, ref[0.1][1], 0.1)
sizes = list(range(8, 72, 2)) + list(range(72, 133, 6))
errors = {wd: [] for wd in widths}
energy_error = {}
for n in sizes:
    mesh = Mesh(n)
    for wd in widths:
        if n > 72 and wd > 0.1:
            continue
        k, m, _, _ = linear_shift(mesh, wd)
        errors[wd].append(k / ref[wd][0] - 1)
        if wd == 0.1:
            energy_error[n] = free_energy(mesh, m, wd) - energy_ref
rng = np.random.default_rng(1)
kx, ky, kz = rng.uniform(0, 2 * np.pi, (3, 30000))
h_k = 1e-4
e_plus = np.linalg.eigvalsh(hamiltonian(np.cos(kx + h_k), np.cos(ky),
                                        np.cos(kz)))
e_minus = np.linalg.eigvalsh(hamiltonian(np.cos(kx - h_k), np.cos(ky),
                                         np.cos(kz)))
at_fermi = np.abs((e_plus + e_minus) / 2 - ref[0.1][1]) < 0.1
velocity = np.abs((e_plus - e_minus) / (2 * h_k))[at_fermi].max()
tolerance = 1e-3
needed = {}
print("-- mesh demand for relative K error 0.001 --")
print(f"largest axis velocity dE/dk at Fermi level (eV): {velocity:.3f}")
for wd in widths:
    failing = np.nonzero(np.abs(errors[wd]) > tolerance)[0]
    assert failing[-1] + 1 < len(errors[wd])
    needed[wd] = sizes[failing[-1] + 1]
    estimate = velocity / wd * np.sqrt(2 * np.log(1 / tolerance))
    assert 0.5 < needed[wd] / estimate < 1.6
    print(f"width {wd} eV: N needed {needed[wd]}, estimate {estimate:.1f}, "
          f"points {needed[wd]**3}")
exponent = np.log(needed[0.1] / needed[0.4]) / np.log(4)
assert 0.7 < exponent < 1.3
print(f"N grows as width^-p, p = {exponent:.3f}")
shown = (16, 24, 32, 48, 64, 96)
k_err = {n: errors[0.1][sizes.index(n)] for n in shown}
assert (max(abs(energy_error[n] / energy_ref) for n in shown)
        < 0.1 * max(abs(k_err[n]) for n in shown))
print(f"width 0.1 eV: free energy per cell (eV): {energy_ref:.6f}")
for n in shown:
    print(f"N = {n}: K error (%) {100 * k_err[n]:.4f}, "
          f"energy error (eV) {energy_error[n]:.2e}")

# A coarse mesh may be linear and still wrong
coarse_n = max((16, 20, 24), key=lambda n: abs(errors[0.1][sizes.index(n)]))
coarse_error = errors[0.1][sizes.index(coarse_n)]
coarse = Mesh(coarse_n)
k1, k2 = [C * (RHO @ self_consistent(coarse, 0.1, b)[:2]) / b
          for b in (0.002, 0.004)]
assert abs(coarse_error) > 5 * abs(k2 / k1 - 1)
print(f"coarse N = {coarse_n}: K error (%) {100 * coarse_error:.3f}, "
      f"change b 0.002 to 0.004 eV (%) {100 * (k2 / k1 - 1):.4f}")

# Sharp occupation: the field only counts levels in a window
mu_ref = ref[0.05][1]
D_ref = ref[0.05][2].sum() / 2
window_errors = []
for b in (0.01, 0.02, 0.05, 0.1):
    inside = np.abs(mesh40.e - mu_ref) < b
    window_errors.append((mesh40.w @ inside.sum(1)) / (2 * b * D_ref) - 1)
assert max(map(abs, window_errors)) > 0.05
print("no smearing, N = 40, b = 0.01 0.02 0.05 0.1 eV:")
print("  error of bare response (%):",
      *[f"{100 * x:.2f}" for x in window_errors])

# Final shift and its smearing dependence
print("-- converged mesh N = 220 --")
for wd, values in ref.items():
    print(f"width {wd} eV: mu (eV) {values[1]:.5f}, K (%) "
          f"{100 * values[0]:.5f}")
k_zero = (4 * ref[0.1][0] - ref[0.2][0]) / 3
print(f"K extrapolated from 0.1 and 0.2 eV (%): {100 * k_zero:.5f}")
_, _, intra, inter = ref[0.05]
bare = (intra + inter) @ np.ones(2)
full = enhanced(intra + inter)
print(f"width 0.05 eV: bare dm_s/db, dm_d/db (1/eV): "
      f"{bare[0]:.5f}, {bare[1]:.5f}")
print(f"enhanced dm_s/db, dm_d/db (1/eV): {full[0]:.5f}, {full[1]:.5f}")
print(f"K bare (%): {100 * C * (RHO @ bare):.5f}")
print(f"K s part, core part (%): {100 * C * RHO[0] * full[0]:.5f}, "
      f"{100 * C * RHO[1] * full[1]:.5f}")
print("finished without a failed check")
```

Output:

```
s hopping, s-d, d-d (eV): -1.0 0.3 -0.2
d level (eV), electrons per cell: -1.5 5.0
exchange ss, sd, dd (eV): 1.0 0.5 1.0
charge stiffness (eV): 2.0
contact densities s, core (1/A^3): 30.0 -2.0
prefactor C (eV A^3): 4.50765e-04
field for b = 0.01 eV (T): 172.6
b in a 10 T field (eV): 5.795e-04
-- N = 40, width 0.2 eV --
K linear response (%): 0.464457
K from two fields (%): 0.464457
b = 0.005 eV: K (%) 0.464457, deviation (%) 0.0000
b = 0.010 eV: K (%) 0.464457, deviation (%) 0.0000
b = 0.050 eV: K (%) 0.464462, deviation (%) 0.0010
b = 0.100 eV: K (%) 0.464477, deviation (%) 0.0042
b = 0.200 eV: K (%) 0.464541, deviation (%) 0.0180
s-charge change, b doubled, ratio: 4.0000
K without interband terms (%): 0.460515
D per spin (1/eV): 0.17967; uniform I (eV): 2.0; S: 1.5609
cubic coefficient, SCF / formula (1/eV^2): 0.2410 / 0.2410
dD_s/d(width^2), numeric / formula (1/eV^3): 0.00436 / 0.00436
-- pure s band, N = 20, width 0.2 eV, mu = 0.5 eV --
D mesh / Bessel / continuum (1/eV): 0.144938 / 0.144938 / 0.142814
largest echo before 0.7 N/v, relative: 1.71e-03
-- mesh demand for relative K error 0.001 --
largest axis velocity dE/dk at Fermi level (eV): 2.032
width 0.4 eV: N needed 16, estimate 18.9, points 4096
width 0.2 eV: N needed 28, estimate 37.8, points 21952
width 0.1 eV: N needed 58, estimate 75.5, points 195112
N grows as width^-p, p = 0.929
width 0.1 eV: free energy per cell (eV): -8.189004
N = 16: K error (%) -13.0370, energy error (eV) -6.78e-04
N = 24: K error (%) -9.3820, energy error (eV) -1.25e-04
N = 32: K error (%) -0.8124, energy error (eV) 1.06e-06
N = 48: K error (%) 0.1723, energy error (eV) 3.81e-07
N = 64: K error (%) -0.0094, energy error (eV) -1.60e-08
N = 96: K error (%) -0.0000, energy error (eV) -1.05e-11
coarse N = 20: K error (%) -22.145, change b 0.002 to 0.004 eV (%) 0.0090
no smearing, N = 40, b = 0.01 0.02 0.05 0.1 eV:
  error of bare response (%): 5.46 5.46 -4.03 7.04
-- converged mesh N = 220 --
width 0.4 eV: mu (eV) 0.39957, K (%) 0.46339
width 0.2 eV: mu (eV) 0.37915, K (%) 0.46445
width 0.1 eV: mu (eV) 0.37446, K (%) 0.46381
width 0.05 eV: mu (eV) 0.37334, K (%) 0.46365
K extrapolated from 0.1 and 0.2 eV (%): 0.46360
width 0.05 eV: bare dm_s/db, dm_d/db (1/eV): 0.29247, 0.06312
enhanced dm_s/db, dm_d/db (1/eV): 0.34765, 0.07177
K bare (%): 0.38981
K s part, core part (%): 0.47012, -0.00647
finished without a failed check
```
